\section*{Does the film stay where it grew? Dissolution and the passivation time of a copper anode}

\subsection*{The law and its premises}

A copper anode of area $A$ stands in a chloride-rich bath. Its current forms cuprous chloride,
\begin{equation}
\mathrm{Cu} + \mathrm{Cl^-} \rightarrow \mathrm{CuCl} + \mathrm{e^-},
\label{eq:form}
\end{equation}
as an insulating film of fixed thickness that spreads sideways. Let $f$ be the open fraction of the surface, with $f=1$ at $t=0$. The model rests on these premises.
\begin{itemize}
\item The voltage $U$ across the bath and the pores in series is constant.
\item The bath has resistance $R_0$. The open areas conduct in parallel, so the pore resistance is $R_p/f$, where $R_p$ is its value at $f=1$.
\item All the current, counted positive when anodic, forms film. Each unit of charge covers an area fraction $a$.
\item Film that has formed stays in place.
\end{itemize}
The first two premises give the current
\begin{equation}
I(f)=\frac{U}{R_0+R_p/f},
\label{eq:current}
\end{equation}
and the last two give $df/dt=-aI(f)$. Separating the variables and integrating from $1$ down to $f$ yields the time $t_0$ at which the open fraction reaches $f$:
\begin{equation}
t_0(f)=\frac{1}{a}\int_f^1\frac{du}{I(u)}
=\frac{R_0(1-f)+R_p\ln(1/f)}{aU}.
\label{eq:t0}
\end{equation}
This is the passivation time law. The premise examined here is the last one: the film stays in place.

\subsection*{Where the premise enters}

Suppose that the bath removes film by the chemical step
\begin{equation}
\mathrm{CuCl}+\mathrm{Cl^-}\rightarrow\mathrm{CuCl_2^-}.
\label{eq:diss}
\end{equation}

\textbf{Stop and predict.} Does this step add a term to the current, to the balance for $f$, or to both? What must the new term be at $f=1$?

\medskip
Step \eqref{eq:diss} exchanges no electron with the anode, so equation \eqref{eq:current} stands. The balance for $f$ changes. At $f=1$ there is no film to remove, so the new term must vanish there.

To find its size, let $N$ be the amount of CuCl removed per unit time and unit covered area. Reaction \eqref{eq:form} releases one electron per CuCl, so the removal can be written as an equivalent current density $j_d=FN$, with $F$ the Faraday constant. Let $q_f$ be the charge that forms the film on unit area. Then
\begin{equation}
a=\frac{1}{q_fA},\qquad I_d=j_dA,
\label{eq:defs}
\end{equation}
where $I_d$ is the equivalent dissolution current of a fully covered anode. It measures a chemical rate and does not flow in the circuit.

The model keeps the film thickness fixed, so lost film counts as reopened area. The covered area $A(1-f)$ loses film worth the charge $I_d(1-f)$ per unit time, and each unit of that charge reopens the fraction $a$. Hence
\begin{equation}
\frac{df}{dt}=-a\left[I(f)-D(f)\right],\qquad D(f)=I_d(1-f).
\label{eq:balance}
\end{equation}
The premise that film stays in place is the statement $I_d=0$.

\subsection*{The first correction}

\textbf{Stop and predict.} Can the variables still be separated? If so, which power of $I$ will divide the first correction?

\medskip
The right-hand side of \eqref{eq:balance} depends on $f$ alone, so the separation survives:
\begin{equation}
t(f)=\frac1a\int_f^1\frac{du}{I(u)-D(u)},
\label{eq:full}
\end{equation}
provided that $I>D$ over the whole interval. The integrand obeys the algebraic identity
\begin{equation}
\frac{1}{I-D}=\frac1I+\frac{D}{I^2}+\frac{D^2}{I^2(I-D)}.
\label{eq:split}
\end{equation}
The first term returns $t_0$. The second is linear in $I_d$ and is divided by $I^2$. One factor $1/I$ converts coverage into time, and the other compares dissolution with formation. With $I$ from \eqref{eq:current}, the first correction is
\begin{equation}
t_1(f)=\frac{I_d}{aU^2}\int_f^1(1-u)\left(R_0+\frac{R_p}{u}\right)^2du.
\end{equation}
Expanding the square gives three elementary integrals:
\begin{align}
\int_f^1(1-u)\,du&=\tfrac12(1-f)^2,\\
\int_f^1\frac{1-u}{u}\,du&=\ln\frac1f-(1-f),\\
\int_f^1\frac{1-u}{u^2}\,du&=\frac{1-f}{f}-\ln\frac1f .
\end{align}
Their weights are $R_0^2$, $2R_0R_p$ and $R_p^2$, so
\begin{equation}
\begin{aligned}
t_1(f)=\frac{I_d}{aU^2}\Big[&\tfrac12R_0^2(1-f)^2
+2R_0R_p\Big(\ln\frac1f-1+f\Big)\\
&+R_p^2\Big(\frac{1-f}{f}-\ln\frac1f\Big)\Big].
\end{aligned}
\label{eq:t1}
\end{equation}
The integrand is positive for $u<1$, so dissolution delays passivation.

\textbf{Stop and predict.} Which of the three terms takes over as $f\to0$?

\medskip
Multiply the bracket by $f$ and let $f\to0$. The limit is $R_p^2$, which comes from the last term. Thus $t_1$ grows as $1/f$, while $t_0$ grows as $\ln(1/f)$. The premise therefore matters most late in the process, when the remaining pores carry little current and much film is exposed to the bath.

\subsection*{A bound on what was dropped}

The last term of \eqref{eq:split} can be bounded without evaluating its integral. Define the ratio of dissolution to formation,
\begin{equation}
r(f)=\frac{D(f)}{I(f)}=\frac{I_d}{U}(1-f)\left(R_0+\frac{R_p}{f}\right).
\label{eq:r}
\end{equation}
The last term equals $(D/I^2)\,r/(1-r)$. Both factors of $r$ that contain $f$ are positive and fall as $f$ rises, so $r$ is largest at the lower end of the integral. For $f<1$ and $r(f)<1$ it follows that
\begin{equation}
t_1(f)<t(f)-t_0(f)<\frac{t_1(f)}{1-r(f)}.
\label{eq:bound}
\end{equation}
The first correction is a lower bound on the delay, and $r(f)$ controls how far the delay can exceed it.

\subsection*{How large is it for the chloride film?}

Take a model anode of area 10~cm$^2$ at $U=$ 1~V. The following values are assumed parameters of the model: $R_0=$ 2~$\Omega$, $R_p=$ 0.5~$\Omega$, $q_f=$ 0.5~C\,cm$^{-2}$ and $j_d=$ 2~mA\,cm$^{-2}$. Equation \eqref{eq:defs} then gives $a=$ 0.200~C$^{-1}$ and $I_d=$ 20~mA. For comparison, the current at the start is $U/(R_0+R_p)=$ 400~mA.

\textbf{Stop and predict.} The anode is to close until $f=$ 0.1. Will the delay be nearer to one per cent or to one half of $t_0$?

\medskip
The table lists the law \eqref{eq:t0}, the correction \eqref{eq:t1}, the delay $t-t_0$ from numerical integration of \eqref{eq:full}, and the ratio \eqref{eq:r}.

\begin{center}
\begin{tabular}{ccccc}
\hline
$f$ & $t_0$ (s) & $t_1$ (s) & $t-t_0$ (s) & $r(f)$\\
\hline
0.5 & 6.73 & 0.0963 & 0.0982 & 0.0300\\
0.2 & 12.0 & 0.350 & 0.365 & 0.0720\\
0.1 & 14.8 & 0.610 & 0.654 & 0.126\\
\hline
\end{tabular}
\end{center}

At $f=$ 0.1 the first correction is 4.1\% of $t_0$, nearer to one per cent than to one half. The upper bound in \eqref{eq:bound} is 0.698~s, and the integrated delay lies between the two bounds. These numbers belong to the model with its assumed parameters.

\subsection*{From a delay to a residual current}

A current trace asks a different question: at a given time, how much does dissolution change the current?

\textbf{Stop and predict.} At the moment when the loss-free law predicts $f=$ 0.1, is the relative change in current smaller or larger than the relative delay?

\medskip
Let $f_0$ be the loss-free open fraction at time $t$, so that $t_0(f_0)=t$, and write the corrected fraction as $f_0+\delta f$. To first order in $I_d$, the condition $t_0(f_0+\delta f)+t_1(f_0)=t$ becomes $t_0'(f_0)\,\delta f+t_1(f_0)=0$. Since $t_0'=-1/(aI)$,
\begin{equation}
\delta f=a\,I(f_0)\,t_1(f_0).
\label{eq:df}
\end{equation}
The logarithmic derivative of \eqref{eq:current} turns this into a relative change of current:
\begin{equation}
\frac{\delta I}{I}=\frac{R_p}{R_0f_0+R_p}\,\frac{\delta f}{f_0}.
\label{eq:dI}
\end{equation}
For $f_0=$ 0.1 the results are $\delta f=$ 0.0174 and $\delta I/I=$ 12.4\%. The relative change in current is more than twice the relative delay. As a check on \eqref{eq:df}, the full integral \eqref{eq:full} reaches the corrected fraction 0.117 at 14.76~s, against the intended time of 14.76~s.

\subsection*{Where the expansion must stop}

\textbf{Stop and predict.} The loss-free law lets $f$ fall towards zero. What does the balance \eqref{eq:balance} do instead?

\medskip
As $f$ rises from $0$ to $1$, $I(f)$ rises from zero while $D(f)$ falls from $I_d$ to zero. The two curves therefore cross once, at a fraction $f_*$ where formation and dissolution balance:
\begin{equation}
f_*=\frac{I_d}{U}(1-f_*)(R_0f_*+R_p)\approx\frac{I_dR_p}{U}.
\label{eq:floor}
\end{equation}
The last form is the first order in $I_d$, obtained by setting $f_*=0$ on the right-hand side. For the model anode it gives 0.0100, and the numerical root is 0.0103.

Near $f_*$ the difference $I-D$ vanishes linearly, so the integral \eqref{eq:full} diverges logarithmically. The open fraction approaches $f_*$ from above without reaching it, and the current tends to $I_d(1-f_*)=$ 19.8~mA instead of zero. Equation \eqref{eq:t1} stays finite at $f_*$ and misses this divergence. Its use requires $f>f_*$, and the bound \eqref{eq:bound} is tight when $r(f)\ll1$.

\subsection*{One last prediction}

Double $U$ and keep the resistances, $q_f$ and $j_d$. What happens to the relative delay $t_1/t_0$ at a fixed $f$?

\medskip
Equation \eqref{eq:t0} scales as $1/U$ and equation \eqref{eq:t1} as $1/U^2$, so the relative delay halves. At $f=$ 0.1 it falls from 4.1\% to 2.1\%. Doubling $q_f$ instead, at fixed $j_d$, doubles both times through the common factor $1/a$ and leaves their ratio unchanged.